\section*{Why surplus arsenic still gives stoichiometric GaAs epitaxy}

\section{The result}

GaAs can be grown with several times more arsenic than gallium arriving, and the film still takes up one As atom per Ga atom. The reason is a gap between two equilibrium states. Elemental arsenic survives on the surface only if the arsenic activity $a$ reaches 1. The compound holds its arsenic, without forming liquid gallium, down to a much smaller activity $K$:
\begin{equation}
K<a<1,\qquad K=e^{\Delta G_f/kT},\qquad \Delta G_f<0 .
\label{eq:window}
\end{equation}
Here $\Delta G_f$ is the free energy of $\mathrm{Ga(l)+As(s)\to GaAs(s)}$ per formula unit, and $a$ is measured relative to solid arsenic. Inside this interval GaAs is the single stable condensed phase, and surplus arsenic desorbs.

The compound does not have one fixed arsenic pressure. Its As$_2$ pressure runs from $K^2$ times the elemental value, in contact with liquid gallium, up to the elemental value itself, in contact with solid arsenic. Surplus flux is therefore harmless within limits of flux and temperature, which are derived below.

The model assumes a steady state, local equilibrium at the surface, unit capture and evaporation coefficients, no nucleation barrier, and pure liquid gallium. GaAs is treated as a line compound, so its 1:1 composition is an input. What has to be shown is that no second phase accumulates. Point defects and kinetic trapping are treated afterwards.

\section{Why the two forms of arsenic behave differently}

\subsection{Emission from a surface}

Consider a vapour of molecular mass $m$, number density $n=p/kT$ and temperature $T$. The Maxwell distribution gives the one-way flux onto a surface:
\begin{align}
\Phi&=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}\nonumber\\
&=n\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .
\label{eq:HK}
\end{align}
At equilibrium the same number of molecules must leave. With unit coefficients, emission depends on the state of the surface and not on the gas above it, so this rate also applies in vacuum.

\subsection{Arsenic pressure at a given activity}

Write $\mu_{\rm As}=\mu_{\rm As}^\circ+kT\ln a$. Equilibrium with the dimer requires $\mu_{\rm As_2}=2\mu_{\rm As}$. For an ideal gas with standard pressure $p^\circ=1$ bar,
\begin{equation}
\mu_{\rm As_2}^\circ+kT\ln\frac{p}{p^\circ}=2\mu_{\rm As}^\circ+2kT\ln a .
\end{equation}
Let $\Delta H_2-T\Delta S_2=\mu_{\rm As_2}^\circ-2\mu_{\rm As}^\circ$. Then
\begin{equation}
p=p_2a^2,\qquad p_2=p^\circ e^{-(\Delta H_2-T\Delta S_2)/kT},
\end{equation}
where $p_2$ is the dimer pressure over solid arsenic. The same argument with four atoms gives $p_4a^4$ for As$_4$.

Fluxes are counted in atoms and divided by the density $N_s$ of Ga sites in one (001) layer, which gives monolayers per second (ML/s). The arsenic loss is
\begin{equation}
G(a)=J_2a^2+J_4a^4,\qquad
J_2=\frac{2\Phi(p_2)}{N_s},\quad J_4=\frac{4\Phi(p_4)}{N_s}.
\label{eq:G}
\end{equation}
The factors 2 and 4 count the atoms in each molecule.

\subsection{What binding in the compound changes}

Equilibrium with GaAs requires $\mu_{\rm Ga}+\mu_{\rm As}=\mu_{\rm GaAs}$. Subtracting the potentials of the pure elements leaves
\begin{equation}
kT\ln(a_{\rm Ga}a)=\Delta G_f
\quad\Longrightarrow\quad a_{\rm Ga}=\frac{K}{a}.
\label{eq:mass}
\end{equation}
Liquid gallium appears when $a_{\rm Ga}$ reaches 1, which is $a=K$. Solid arsenic appears when $a=1$. These are the two limits in Eq.~(\ref{eq:window}). The gallium loss is $J_{\rm Ga}a_{\rm Ga}=J_{\rm Ga}K/a$, where $J_{\rm Ga}$ is the emission of pure liquid gallium.

\section{The growth rate and the flux window}

Let $F_{\rm Ga}$ and $F_{\rm As}$ be the arriving atomic fluxes and $R$ the film rate. If GaAs is the single condensed phase, each element must satisfy arrival minus loss equals incorporation:
\begin{equation}
R=F_{\rm As}-G(a)=F_{\rm Ga}-J_{\rm Ga}\frac{K}{a}.
\label{eq:balance}
\end{equation}
To find $a$, form the difference of the two expressions,
\begin{equation}
D(a)=F_{\rm As}-G(a)-F_{\rm Ga}+J_{\rm Ga}\frac{K}{a}.
\end{equation}
Both $-G(a)$ and $K/a$ fall as $a$ rises, and $D$ runs from $+\infty$ to $-\infty$. There is one root. It lies between $K$ and 1 if $D(K)>0>D(1)$, which gives
\begin{align}
F_{\min}&=F_{\rm Ga}-J_{\rm Ga}+G(K),\nonumber\\
F_{\max}&=F_{\rm Ga}-J_{\rm Ga}K+G(1),\qquad
F_{\min}<F_{\rm As}<F_{\max}.
\label{eq:fluxwindow}
\end{align}
The width of the window is
\begin{equation}
F_{\max}-F_{\min}=G(1)-G(K)+J_{\rm Ga}(1-K).
\end{equation}
It is positive for $K<1$ and vanishes at $K=1$: without binding there is no window. Growth also needs $R>0$, which is a separate condition.

An elemental deposit placed on the film shows the mechanism directly. It emits at $G(1)$, while the arsenic available to it is $F_{\rm As}-R$. Its amount therefore changes at the rate $F_{\rm As}-R-G(1)$, which is negative when $G(1)$ exceeds the surplus. The film can grow meanwhile, because at $a=1$ its gallium loss is only $J_{\rm Ga}K$. Once the deposit has gone, $a$ falls until $G(a)$ equals the surplus $F_{\rm As}-R$.

The insensitivity to surplus arsenic can also be calculated. Let $L=J_{\rm Ga}K/a$ be the gallium loss, so that $dL/da=-L/a$. At fixed $T$ and $F_{\rm Ga}$, Eq.~(\ref{eq:balance}) gives
\begin{equation}
\frac{dR}{da}=\frac{L}{a},\qquad
\frac{dF_{\rm As}}{da}=\frac{L}{a}+G'(a),\qquad
\frac{dR}{dF_{\rm As}}=\frac{L}{L+aG'(a)} .
\label{eq:sens}
\end{equation}
Gallium controls the rate when its evaporation $L$ is small compared with $aG'(a)=2J_2a^2+4J_4a^4$.

\section{How large: growth at 850 K}

The example uses $T=850$ K (577 $^\circ$C), $F_{\rm Ga}=1$ ML/s and $F_{\rm As}=3$ ML/s, with arsenic arriving as dimers. The thermodynamic parameters are rounded, rough values in the regime of GaAs and are listed in the numerical output. They give $\Delta G_f=-0.695$ eV. The formation enthalpy used, $-0.95$ eV, lies on the strongly bound side of tabulated values, and each 0.05 eV changes $K$ by a factor of 2 at this temperature, so the numbers below illustrate the model rather than fix values for real GaAs. With $kT=0.07325$ eV,
\begin{equation}
K=e^{-0.695/0.07325}\approx7.6\times10^{-5},\qquad K^2\approx5.7\times10^{-9}.
\end{equation}
The dimer pressure over solid arsenic is 0.69 Torr. Over gallium-saturated GaAs it is
\begin{equation}
p_2K^2=0.686\times5.73\times10^{-9}\ \mathrm{Torr}
\approx3.9\times10^{-9}\ \mathrm{Torr}.
\end{equation}
Direct minimization of the free energy of a closed box containing GaAs, liquid gallium and As$_2$ gives the same pressure.

The emission constants are $J_2=2.156\times10^5$, $J_4=8.805\times10^7$ and $J_{\rm Ga}=3.774\times10^{-3}$ ML/s. The root of Eq.~(\ref{eq:balance}) is $a=3.04\times10^{-3}$, about 40 times $K$ and far below 1. Inserting it gives
\begin{align}
J_2a^2&=2.156\times10^5\,(3.04\times10^{-3})^2=1.992\ \mathrm{ML/s},\nonumber\\
J_4a^4&=8.805\times10^7\,(3.04\times10^{-3})^4=0.008\ \mathrm{ML/s},\\
L&=3.774\times10^{-3}\times0.0249=9.4\times10^{-5}\ \mathrm{ML/s}.\nonumber
\end{align}
Thus 2.000 ML/s of arsenic leaves, and the film grows at 0.9999 ML/s, or 1.02 $\mu$m/h. Equation~(\ref{eq:sens}) gives
\begin{equation}
\frac{dR}{dF_{\rm As}}\approx
\frac{9.4\times10^{-5}}{2(1.992)+4(0.008)}\approx2\times10^{-5}.
\end{equation}
Raising the arsenic flux from 1.5 to 30 ML/s at fixed $T$ and $F_{\rm Ga}$ changes the film rate from 0.9998 to 1.0000 ML/s.

The lower flux limit is 0.9975 ML/s, slightly below the arriving gallium flux; with a formation enthalpy 0.05 eV weaker it would be 1.001 ML/s, slightly above it. At this limit gallium evaporates at 0.0038 ML/s, while the compound loses only 0.0012 ML/s of arsenic. The calculated upper limit, $9\times10^7$ ML/s, means that condensation of arsenic is no practical constraint at 850 K. It is not a usable beam flux.

\section{Where the window closes}

\subsection{Too little arsenic, or too hot}

If $F_{\rm As}<F_{\min}$, liquid gallium accumulates and holds the activity at $a=K$. The rates become
\begin{equation}
R=F_{\rm As}-G(K),\qquad
\dot N_{\rm Ga(l)}=F_{\rm Ga}-J_{\rm Ga}-R .
\label{eq:droplet}
\end{equation}
At 850 K with only 0.8 ML/s of arsenic, $R=0.8-0.0012=0.7988$ ML/s, and gallium collects at $1-0.0038-0.7988\approx0.197$ ML/s.

Sufficient heating raises the minimum arsenic flux above the gallium flux, because $G(K)$ has the larger activation energy, about 3.9 eV against 2.75 eV for $J_{\rm Ga}$, and eventually overtakes it. Below about 890 K, where $G(K)$ is still the smaller term, heating lowers $F_{\min}$ slightly. From Eq.~(\ref{eq:fluxwindow}), $F_{\min}-F_{\rm Ga}=G(K)-J_{\rm Ga}$. This difference is zero at the congruent sublimation limit, 915 K in the model. Above it, a true surplus is needed to prevent droplets. For the example's fluxes, droplets begin at about 997 K, where 2.87 ML/s of arsenic and 0.87 ML/s of gallium leave the surface.

The film rate falls before that edge is reached. At 981.5 K there are no droplets, but gallium evaporation has reduced the rate to 0.58 ML/s. Phase purity and a film rate close to the arriving gallium flux are therefore different requirements.

\subsection{Too cold}

If $F_{\rm As}>F_{\max}$, solid arsenic accumulates at $a=1$:
\begin{equation}
R=F_{\rm Ga}-J_{\rm Ga}K,\qquad
\dot N_{\rm As(s)}=F_{\rm As}-G(1)-R .
\end{equation}
For the example's fluxes this begins below 453 K.

These limits were tested by integrating rate equations for As and Ga adatoms, both elemental deposits and the film, with fast surface reaction and no phase imposed. Each run began with 2 ML of elemental arsenic. The steady rates in ML/s agree with the formulas:
\begin{center}
\begin{tabular}{rrrrr}
$T$ (K) & $F_{\rm As}$ & GaAs & As(s) & Ga(l)\\
438.4 & 3.0 & 1.000 & 1.453 & 0.000\\
468.4 & 3.0 & 1.000 & 0.000 & 0.000\\
850.0 & 3.0 & 1.000 & 0.000 & 0.000\\
850.0 & 0.8 & 0.799 & 0.000 & 0.197\\
981.5 & 3.0 & 0.584 & 0.000 & 0.000\\
1011.5 & 3.0 & $-2.588$ & 0.000 & 2.198
\end{tabular}
\end{center}
In the three single-phase runs the initial arsenic deposit evaporated. In the hottest run the existing film decomposes. The output's As/Ga ratio of 6.6 for that run is a ratio of two net losses, not a film composition.

\subsection{Too weakly bound}

The role of binding can be isolated by changing $\Delta G_f$ while holding $T$, the fluxes and the elemental pressures fixed. Droplets begin when $F_{\rm As}=F_{\min}$, or
\begin{equation}
G(K)=F_{\rm As}-F_{\rm Ga}+J_{\rm Ga}=2.004\ \mathrm{ML/s}.
\end{equation}
This occurs at $\Delta G_f=-0.424$ eV, against $-0.695$ eV for the GaAs parameters. With binding 0.03 eV stronger than the threshold, the rate equations give a single-phase film growing at 0.9975 ML/s. With binding 0.03 eV weaker, the film decomposes at 1.57 ML/s and liquid gallium accumulates. Volatility of elemental arsenic is thus not sufficient: the compound must also retain its arsenic.

\section{Comparison with real growth}

A temperature near 850 K and a rate near 1 $\mu$m/h are ordinary for molecular-beam epitaxy of GaAs, and the model's congruent limit is close to the real one, roughly 900 K. That closeness is not a test of the model: a formation enthalpy 0.05 eV weaker or stronger moves the limit to about 835 or 995 K. The low-temperature edge is much less realistic. Real GaAs grown at roughly 200--300 $^\circ$C can contain up to about one per cent excess arsenic, although that whole range lies above the calculated 453 K (180 $^\circ$C). The assumption that fails is local equilibrium: arsenic can be buried before it desorbs. For a desorption barrier $E$ and attempt frequency $\nu$, the residence time is $\tau=\nu^{-1}e^{E/kT}$. Setting $\tau$ equal to the time for one layer, $1/F_{\rm Ga}$, gives
\begin{equation}
T_b=\frac{E}{k\ln(\nu/F_{\rm Ga})}.
\end{equation}
Rough assumed values $E=1.5$ eV and $\nu=10^{13}$ s$^{-1}$ give $T_b\approx580$ K, about 130 K above the equilibrium edge. This is a temperature scale for burial, not an estimate of how much arsenic is retained: taken literally, it would bury most of the surplus at 200--300 $^\circ$C, far more than the observed excess. At 850 K the same estimate gives $\tau\approx8\times10^{-5}$ s, much shorter than the 1 s needed for a layer.

Other assumptions also move the limits. If the evaporation coefficient of the elemental arsenic deposit is $10^{-3}$ while capture remains complete, the lower edge rises to about 555 K. A reduced coefficient for arsenic leaving the compound would change the upper edge as well. Making the formation enthalpy 0.05 eV weaker or stronger moves the upper edge to about 966 or 1034 K.

Stoichiometric growth does not mean defect-free growth. An As atom on a Ga site adds one As and releases one Ga, so its equilibrium fraction scales as $a/a_{\rm Ga}=a^2/K$. Relative to the arsenic-rich limit this is a factor $a^2$. A rough formation energy of 1.5 eV in that limit gives a fraction near $10^{-14}$ at 850 K. The estimate omits charging, vibrational entropy and other defects, so it is not a prediction of total nonstoichiometry.

\section{What to do about it}

\begin{itemize}
\item Set the growth rate with gallium and supply surplus arsenic, provided that gallium evaporation is small. At 850 K and 1 ML/s of gallium, 3 ML/s of arsenic atoms as dimers is comfortably inside the model's window.
\item Count the arsenic that can react, not just the arsenic that arrives. If at most half the atoms in an As$_4$ beam can be incorporated, the minimum incident flux in the example rises to about 2 ML/s.
\item If droplets appear on heating, raise the arsenic flux or lower the temperature. Once the arsenic flux exceeds $F_{\min}$, more arsenic lowers $a_{\rm Ga}=K/a$. Removing droplets does not by itself restore growth: at 1011.5 K in the model they stop forming at about 5.2 ML/s of arsenic, but the film grows only above about 11 ML/s.
\item Do not use the elemental condensation temperature as the lower limit for a stoichiometric film. Surplus arsenic must also desorb faster than new layers bury it. At a given temperature, slower growth allows more time for this.
\end{itemize}

The same reasoning applies to another 1:1 compound if one element is much less volatile, the other evaporates readily in elemental form, binding keeps $F_{\min}$ below the arriving flux of the volatile element, the film rate $R$ is positive, the surplus desorbs before it is buried, no other compound of the two elements is stable at the operating activity, and the arriving molecules are captured and dissociate at the surface. The last condition is not thermodynamic: an N$_2$ beam on gallium can satisfy the others and still grow no GaN. Each condition has to be evaluated at the intended temperature and flux.

\section*{Computed results}
\begin{verbatim}
As2 from As(s): enthalpy 2.00 eV, entropy 1.75 meV/K
As4 from As(s): enthalpy 1.50 eV, entropy 1.65 meV/K
Ga gas from Ga(l): enthalpy 2.75 eV, entropy 1.12 meV/K
GaAs formation: enthalpy -0.95 eV, entropy -0.30 meV/K
Lattice constant 0.565 nm; 1 ML = 6.265e+14 atoms/cm2
Growth temperature 850 K; kT = 0.07325 eV
Incident Ga 1.0 ML/s; incident As atoms 3.0 ML/s
Formation free energy -0.695 eV; K = 7.573e-05; K^2 = 5.734e-09
As2 pressure over As(s): 6.861e-01 Torr
As4 pressure over As(s): 1.982e+02 Torr
As2 pressure over Ga-saturated GaAs: 3.934e-09 Torr
Same, from free-energy minimum: 3.934e-09 Torr
Ga pressure over Ga(l): 1.639e-08 Torr
J2 = 2.156e+05 ML/s; J4 = 8.805e+07 ML/s; JG = 3.774e-03 ML/s
As loss of Ga-saturated GaAs G(K): 1.236e-03 ML/s
As loss of elemental As G(1): 8.827e+07 ML/s
GaAs sublimation without beams: 2.602e-03 ML/s
As flux window at growth temperature: 0.9975 to 8.827e+07 ML/s
Activity in growth a = 3.040e-03; Ga activity = 2.491e-02
As2 pressure matching this activity: 6.342e-06 Torr
As  1.5 ML/s: film 0.99981 ML/s, As leaving 0.500 ML/s, a = 1.52e-03
As  3.0 ML/s: film 0.99991 ML/s, As leaving 2.000 ML/s, a = 3.04e-03
As 10.0 ML/s: film 0.99996 ML/s, As leaving 9.000 ML/s, a = 6.41e-03
As 30.0 ML/s: film 0.99997 ML/s, As leaving 29.000 ML/s, a = 1.13e-02
Film rate in the example: 1.017 um/h
Lower temperature edge (As condenses below): 453.4 K
Upper temperature edge (Ga droplets above): 996.5 K
Congruent sublimation limit: 915.0 K
Simulated too cold, 438.4 K, As 3.0 ML/s: film 1.0000, As(s) 1.4532, Ga(l) 0.0000 ML/s, As/Ga 2.4532
Simulated just warm enough, 468.4 K, As 3.0 ML/s: film 1.0000, As(s) 0.0000, Ga(l) 0.0000 ML/s, As/Ga 1.0000
Simulated growth, 850.0 K, As 3.0 ML/s: film 0.9999, As(s) 0.0000, Ga(l) 0.0000 ML/s, As/Ga 1.0000
Simulated just cool enough, 981.5 K, As 3.0 ML/s: film 0.5839, As(s) 0.0000, Ga(l) 0.0000 ML/s, As/Ga 1.0000
Simulated too hot, 1011.5 K, As 3.0 ML/s: film -2.5878, As(s) 0.0000, Ga(l) 2.1978 ML/s, As/Ga 6.6353
Simulated too little As, 850.0 K, As 0.8 ML/s: film 0.7988, As(s) 0.0000, Ga(l) 0.1975 ML/s, As/Ga 0.8018
Binding free energy at which the film is lost: -0.424 eV
Simulated bound enough (0.03 eV from edge): film 0.9975 ML/s, Ga(l) 0.0000 ML/s
Simulated bound too weakly (0.03 eV from edge): film -1.5672 ML/s, Ga(l) 2.5634 ML/s
Lower edge if As evaporation coefficient is 1e-03: 554.6 K
Least As flux if only half can be incorporated: 1.995 ML/s
Upper edge, formation enthalpy weaker by 0.05 eV: 966.2 K
Upper edge, formation enthalpy stronger by 0.05 eV: 1033.8 K
Antisite fraction (rough 1.5 eV in As-rich limit): 1.2e-14
Surplus As stay, rough 1.5 eV barrier, 1e+13 /s attempts:
  7.8e-05 s at 850 K; 4.7e+03 s at 453.4 K
  stay equals the time for one layer at 581.5 K
\end{verbatim}
